# A Relativistic Gradient Correction for Exchange: Padé Fit and Error Analysis

## The physical question

In a heavy atom the inner electrons move at an appreciable fraction of the speed of light. Their density contracts, the Coulomb exchange of a given density changes, and exchange of transverse photons adds a magnetic and retarded part. The Engel-Keller-Dreizler form of the generalized gradient approximation (RGGA) describes these effects by functions of

$$\beta=\frac{k_F}{c},\qquad k_F=(3\pi^2n)^{1/3},\qquad s=\frac{|\nabla n|}{2k_Fn}.$$

Hartree units are used. Correlation, vacuum terms and negative-energy occupation are left out. For the longitudinal (Coulomb) part $L$ and the transverse part $T$,

$$E_x^{L,T}[n]=\int e_x(n)\left[\Phi_0^{L,T}(\beta)+g(s)\Phi_2^{L,T}(\beta)\right]d^3r,\qquad e_x=-\frac{k_F^4}{4\pi^3}.$$

The gas factor $\Phi_0$ can be derived; $\Phi_2$ is fitted to atoms. For $g$ we take the Becke 88 form. With $b=0.0042$ and $x=2^{4/3}(3\pi^2)^{1/3}s$,

$$g(s)=\frac{2^{-1/3}\,b\,x^2}{\frac34(3/\pi)^{1/3}\,(1+6bx\,\mathrm{arsinh}\,x)}.$$

## The gas factors

Set $m=c=1$ in this section, so momenta run up to $\beta$ and $E=\sqrt{1+p^2}$, $E'=\sqrt{1+q^2}$. The projector on positive-energy spinors is $\Lambda_p=\frac12[1+(\boldsymbol\alpha\cdot\mathbf p+\gamma)/E]$, where $\gamma$ is the Dirac mass matrix. The exchange energy density is

$$e=-\frac12\int\!\!\int\frac{d^3p\,d^3q}{(2\pi)^6}\,4\pi\frac{N}{D}.$$

Since $d^3p\,d^3q\to8\pi^2p^2q^2\,dp\,dq\,dx$ with $x=\hat{\mathbf p}\cdot\hat{\mathbf q}$, division by $-\beta^4/4\pi^3$ gives

$$\beta^4\Phi_0=\int_0^\beta\!\!\int_0^\beta dp\,dq\,p^2q^2\int_{-1}^1dx\,\frac ND.$$

**Longitudinal plus transverse.** The numerator is $\mathrm{Tr}\,\Lambda_p\Lambda_q-\sum_i\mathrm{Tr}\,\alpha_i\Lambda_p\alpha_i\Lambda_q$. The first trace is $1+(pqx+1)/EE'$. From $\sum_i\alpha_i\alpha_j\alpha_i=-\alpha_j$ and $\sum_i\alpha_i\gamma\alpha_i=-3\gamma$, the second is $3-(pqx+3)/EE'$. With $\mathcal P=EE'-pqx$ their difference is $(4-2\mathcal P)/EE'$. The retarded denominator is $|\mathbf p-\mathbf q|^2-(E-E')^2=2(\mathcal P-1)$. Hence

$$\frac ND=\frac1{EE'}\left[\frac1{\mathcal P-1}-1\right].$$

Put $p=\sinh u$, $q=\sinh v$, $\beta=\sinh U$ and $\eta=\sqrt{1+\beta^2}$. The term $-1$ gives $-2(\int p^2dp/E)^2=-\frac12(\beta\eta-U)^2$. The other term, after the $x$ integration, is

$$J=2\int_0^U\!\!\int_0^Udu\,dv\,\sinh u\sinh v\,\ln\frac{\sinh\frac{u+v}2}{|\sinh\frac{u-v}2|}.$$

Its derivative is $4\sinh U\,K$, where $K$ is the $v$ integral of $\sinh v$ times the logarithm at $u=U$. The logarithm has $v$ derivative $\sinh U/(\cosh U-\cosh v)$. Integrating by parts with $\cosh v-\cosh U$ leaves no boundary term and gives $K=U\sinh U$. Therefore $dJ/dU=4U\sinh^2U$, and

$$J=2\beta\eta U-\beta^2-U^2=\beta^4-(\beta\eta-U)^2.$$

With $B=\eta/\beta-U/\beta^2$ the total is

$$\Phi_0^L+\Phi_0^T=1-\tfrac32B^2.$$

**Longitudinal part.** Now $D=p^2+q^2-2pqx$ and $N=1+(1+pqx)/EE'$. Replacing $pqx$ by $(p^2+q^2-D)/2$ gives $N=[(E+E')^2-D]/(2EE')$. The $D$ term contributes $-(\int p^2dp/E)^2=-\frac14(\beta\eta-U)^2$. Let $\ell=\ln|(p+q)/(p-q)|$, so that $\int dx/D=\ell/pq$. By symmetry the rest is

$$\int\!\!\int pq\,\ell\,dp\,dq+M,\qquad M=\int\!\!\int pE\,\frac q{E'}\,\ell\,dp\,dq.$$

For the first integral, $\int_0^\beta q\ln\frac{\beta+q}{\beta-q}dq=\beta^2$ by parts, so its $\beta$ derivative is $2\beta^3$ and its value $\beta^4/2$. For $M$, define $I=\int_0^\beta dq/(\eta+E')=U-(\eta/\beta)\ln\eta$. Integration by parts gives

$$\int_0^\beta\frac q{E'}\ln\frac{\beta+q}{\beta-q}dq=2\beta I,\qquad
\int_0^\beta pE\ln\frac{\beta+p}{\beta-p}dp=\frac{2\beta}3\left[\frac{\beta\eta+U}2+\eta^2I\right].$$

Multiplying these by $\beta\eta$ and $\beta/\eta$ and adding,

$$\frac{dM}{d\beta}=\frac83\beta^2\eta U-\frac83\beta\eta^2\ln\eta+\frac{\beta^3}3+\frac{\beta^2U}{3\eta}.$$

With $d\beta=\eta\,dU$, the first and last terms reduce to integrals of $y\sinh^2y$, already found in $J$. The logarithm follows from $d(\eta^4\ln\eta)=(4\beta\eta^2\ln\eta+\beta\eta^2)d\beta$. Since $M(0)=0$,

$$M=\beta\eta U\left(\frac12+\frac{2\beta^2}3\right)-\frac{U^2}4+\frac{\beta^2\eta^2}{12}-\frac23\eta^4\ln\eta.$$

Adding the three contributions and dividing by $\beta^4$,

$$\Phi_0^L=\frac56+\frac1{3\beta^2}+\frac{2\eta U}{3\beta}-\frac{2\eta^4\ln\eta}{3\beta^4}-\frac{B^2}2.$$

At small $\beta$, $B\simeq2\beta/3$, so the sum is $1-2\beta^2/3$. In the longitudinal numerator the first correction is $-D/2$. It gives $-\beta^{-4}\int\!\!\int p^2q^2dp\,dq=-\beta^2/9$. Hence $\Phi_0^T\simeq-5\beta^2/9$. At large $\beta$ the sum tends to $-1/2$: transverse exchange then outweighs Coulomb exchange. At $\beta=3$ the two factors are $0.838$ and $-0.927$, and their sum is already negative. Direct momentum quadrature tests the closed forms at three values of $\beta$.

## Reference energies from a local potential

The occupied orbitals of a local potential provide a density together with an exchange integral. If the density determines the potential, this integral is the value of the exchange functional at that density. The pair need not come from the energy-minimizing potential, but that potential is the natural reference.

Let $\hat K$ be the Coulomb exchange operator and $v_x$ the local exchange potential. A change $\delta v$ mixes other orbitals $j$ into orbital $a$ with weights $\langle j|\delta v|a\rangle/(\varepsilon_a-\varepsilon_j)$. Stationarity of the energy requires the sum of these changes, projected on $(\hat K-v_x)\psi_a$, to vanish. The KLI approximation replaces all energy denominators by one constant. Completeness then gives

$$n\,v_x=\sum_a\left[x_a+n_a(\bar v_a-\bar u_a)\right].$$

Here $x_a=\psi_a^\dagger\hat K\psi_a$, $n_a=\psi_a^\dagger\psi_a$, $\bar u_a=\int x_a$ and $\bar v_a=\int n_av_x$. The bracketed constant is set to zero for the outermost orbital, which makes $v_x$ vanish at infinity.

In the nonrelativistic case $E_{HF}\le E_{OPM}\le E_{KLI}$: Hartree-Fock minimizes over all determinants, the optimized potential method (OPM) over those from local potentials, and KLI supplies one of the latter. For neon the outer gap is $0.00225$ hartree, which bounds the KLI energy error there. It does not bound the error of $E_x$ alone.

### Radial equations and exchange integrals

Write $\psi=r^{-1}(P\,\Omega_\kappa,\ iQ\,\Omega_{-\kappa})$. With rest energy subtracted,

$$VP+c\left(-\frac d{dr}+\frac\kappa r\right)Q=\varepsilon P,\qquad
c\left(\frac d{dr}+\frac\kappa r\right)P+(V-2c^2)Q=\varepsilon Q.$$

Gaussians $f_i$ represent $P$, and $(d/dr+\kappa/r)f_i$ represent $Q$. As $c\to\infty$, $Q\simeq(2c)^{-1}(d/dr+\kappa/r)P$, and elimination of $Q$ gives the Schrödinger kinetic energy in the same basis.

For angular sums, $\sum_m\Omega_{\kappa m}(\hat r)\Omega_{\kappa m}^\dagger(\hat r')$ is the projector on one $j$ within one $l$. Applying $(l+1+\boldsymbol\sigma\cdot\mathbf L)/(2l+1)$ for $\kappa<0$, or $(l-\boldsymbol\sigma\cdot\mathbf L)/(2l+1)$ for $\kappa>0$, to $(2l+1)P_l/4\pi$ gives

$$\Pi_\kappa=\frac1{4\pi}\left[|\kappa|P_l(x)+i\,\mathrm{sgn}(\kappa)\,\boldsymbol\sigma\cdot(\hat r\times\hat r')P_l'(x)\right],\quad x=\hat r\cdot\hat r'.$$

All angular factors are integrals of $P_k(x)$ times traces of two such matrices:

- $S_0$ uses $\mathrm{Tr}[\Pi_b\Pi_a^\dagger]$.
- $S_1$ uses $\sum_i\mathrm{Tr}[\sigma_i\Pi_{-b}\sigma_i\Pi_a^\dagger]$; $S_2$ has $\Pi_b$ and $\Pi_{-a}^\dagger$ in their places.
- $S_3$ uses $\sigma_r\Pi_b$ and $\sigma_{r'}\Pi_a^\dagger$ in the same sum, because $\Omega_{-\kappa}=-\sigma_r\Omega_\kappa$.

With $\rho=P_aP_b+Q_aQ_b$, $u=P_aQ_b$, $v=Q_aP_b$ and $\langle f,h\rangle_k$ for the double radial integral with multipole kernel $k$,

$$E_x^{L}=-\frac12\sum_{abk}S_0\langle\rho,\rho\rangle_k^{\omega=0},$$

$$E_x^{L}+E_x^T=-\frac12\sum_{abk}\left[S_0\langle\rho,\rho\rangle_k-S_1\langle u,u\rangle_k-S_2\langle v,v\rangle_k+2S_3\langle u,v\rangle_k\right]^{\omega_{ab}}.$$

The second line uses $(1-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2)\cos(\omega_{ab}r_{12}/c)/r_{12}$, with $\omega_{ab}=|\varepsilon_a-\varepsilon_b|$. To see that it equals the Coulomb-gauge total, note that a common local potential cancels from the continuity equation, so $|c\,\mathbf k\cdot\mathbf j_{ab}|=\omega_{ab}|\rho_{ab}|$ in Fourier space. The charge terms of the Coulomb gauge become

$$|\rho_{ab}|^2\left[\frac1{k^2}+\frac{\omega_{ab}^2/c^2}{k^2(k^2-\omega_{ab}^2/c^2)}\right]=\frac{|\rho_{ab}|^2}{k^2-\omega_{ab}^2/c^2},$$

which is the retarded charge term. Subtracting $E_x^L$ therefore leaves the transverse energy. It is evaluated to first order, with orbitals from longitudinal exchange.

A hydrogenic $1s^2$ shell checks magnitude and sign. At leading order its transition currents are $(2c)^{-1}\nabla\times(\varphi^2\chi^\dagger\boldsymbol\sigma\chi')$. The spin sum of $|\mathbf k\times\boldsymbol\sigma|^2$ is $4k^2$, which cancels the $k^{-2}$ of the interaction:

$$E_x^T=\frac12\,\frac{4\cdot4\pi}{4c^2}\int\varphi^4d^3r=\frac{2\pi}{c^2}\frac{Z^3}{8\pi}=\frac{Z^3}{4c^2}.$$

For $Z=2$ this is $1.0650\times10^{-4}$ hartree; the radial calculation gives $1.0651\times10^{-4}$.

### Removing the leading quadrature error

On a grid uniform in $t=\ln r$ with step $h$, the kernel $r_<^k/r_>^{k+1}$ has slopes $k/r$ and $-(k+1)/r$ on the two sides of its kink. The trapezoidal rule applied to each side has an end error $h^2/12$ times the difference of end slopes. The row integral of $f$ at $r_i$ is thus too large by

$$\frac{h^2}{12}\,\frac{2k+1}{r_i}\,f(r_i)r_i,$$

which is subtracted. The retarded kernel $-q(2k+1)j_k(qr_<)y_k(qr_>)$, with $q=\omega_{ab}/c$, has the same slope jump, because $j_ky_k'-j_k'y_k=1/(qr)^2$. The same correction applies.

## Fitting the two Padé functions

Take

$$\Phi_2=\frac{a_0+a_1\beta^2+a_2\beta^4}{1+b_1\beta^2+b_2\beta^4},\qquad a_0^L=1,\quad a_0^T=0.$$

The values of $a_0$ ensure that the nonrelativistic functional is recovered and that transverse exchange vanishes as $c\to\infty$. The longitudinal target is

$$\Delta_L=E_x^L[n_R]-E_x[n_{NR}],$$

and the model is the same difference of functionals. If $\delta_{NR}$ is the Becke 88 error on the nonrelativistic atom and $\delta_L$ the error of the modelled difference, then

$$E_{x,\mathrm{model}}^L[n_R]-E_x^L[n_R]=\delta_{NR}+\delta_L.$$

Fitting $\Delta_L$ keeps $\delta_{NR}$ from being absorbed into $\Phi_2^L$. The change of the Becke 88 error when the density contracts is still absorbed, so $\Phi_2^L$ is not a purely relativistic correction. The transverse target is $E_x^T[n_R]$ itself.

1. Solve each atom self-consistently with the Dirac and the Schrödinger equation.
2. Evaluate both targets, and tabulate $\beta$ and $e_xg$ on the grid.
3. For each part minimize $\sum_A[(M_A-R_A)/R_A]^2+\lambda^2\sum_i p_i^2$. Here $M_A$ is the model, $R_A$ the target, $p_i$ the four coefficients and $\lambda=10^{-4}$. Requiring $b_1,b_2\ge0$ excludes poles.
4. Evaluate atoms that were not fitted.

The energy responds to a change of the fitted function through $\delta E=\int e_xg\,\delta\Phi_2\,d^3r$. Coefficient changes that leave $\Phi_2$ nearly unchanged where $e_xg$ has weight are therefore poorly determined. The penalty weakly favours small coefficients in these directions; it adds no physical information.

## Worked example: noble gases as unseen atoms

The fit uses free Mg, Ca, Zn, Sr, Cd, Yb and Hg. All nuclei are uniform spheres with the model radius $10^{-4}$ bohr. The heavy-atom entries below depend on this choice beyond the digits shown. With local-density orbitals, a realistic radon radius of $1.38\times10^{-4}$ bohr reduces $|\Delta_L|$ by $0.04$ hartree, raises the RGGA transverse energy by $0.013$ hartree, changes the longitudinal error by $0.005$ hartree and lowers the largest $\beta$ from $3.68$ to $3.50$. For Hg a radius of $1.33\times10^{-4}$ bohr lowers the largest $\beta$ from $3.10$ to $2.98$. The coefficients are:

| Part | $a_1$ | $a_2$ | $b_1$ | $b_2$ |
|---|---:|---:|---:|---:|
| $L$ | 2.338 | −0.055 | 1.461 | 0.176 |
| $T$ | 3.489 | 1.298 | 1.540 | 0.286 |

The noble-gas results, in hartree, are:

| Atom | $\Delta_L$ reference | RGGA | $E_x^T$ reference | RGGA |
|---|---:|---:|---:|---:|
| He | −0.00006 | −0.00006 | 0.000064 | 0.000061 |
| Ne | −0.0148 | −0.0148 | 0.0166 | 0.0167 |
| Ar | −0.1182 | −0.1178 | 0.1323 | 0.1322 |
| Kr | −1.214 | −1.211 | 1.419 | 1.419 |
| Xe | −5.021 | −4.977 | 5.711 | 5.713 |
| Rn | −26.660 | −26.543 | 28.695 | 28.723 |

For radon the longitudinal error is $-26.543+26.660=0.117$ hartree, or $0.4\%$ of $\Delta_L$. The transverse error is $0.028$ hartree, or $0.1\%$ of $E_x^T$. The relativistic local density approximation (RLDA), which omits $g$, gives $-21.40$ and $44.41$ hartree. Becke 88 without relativistic factors, applied to the two densities, gives $\Delta_L=-33.24$ hartree. Putting the contracted density into Becke 88 thus overshoots the reference by about a quarter. This excess can have two sources: the relativistic change of the exact functional, and the error of Becke 88 in following the contraction. The comparison does not separate them. In a $1s^2$ shell only the second is present, because the exact Coulomb exchange energy is minus half the Hartree energy in both theories.

The two parts nearly cancel. For radon the reference sum is $-26.660+28.695=2.036$ hartree before rounding of the terms, and the RGGA sum is $2.180$. The error of $0.144$ hartree is $7\%$ of this small sum. Two separate targets keep such cancellation from hiding errors in the parts.

### Errors in the total longitudinal energy

For neon the RGGA total is $-12.149$ hartree against $-12.114$. The error, $-0.035$, exceeds the magnitude of $\Delta_L$ itself. Since $\delta_L$ is only about $-0.00003$, nearly all of it is $\delta_{NR}$.

For radon the total error is $-413.988+414.050=0.062$ hartree. Subtracting $\delta_L=0.117$ gives $\delta_{NR}=-0.055$. The total looks better than the relativistic correction because the two errors have opposite signs.

### What the fit determines

Refitting without Hg changes $a_2^T$ from $1.30$ to $2.81$, yet $\Phi_2^T(1)$ changes only from $1.694$ to $1.697$. At small $\beta$ the relevant combinations are $a_1^L-b_1^L$ and $a_1^T$. They change from $0.877$ to $0.876$ and from $3.489$ to $3.490$.

The high-$\beta$ behaviour is less secure. Without Hg, $b_2^L$ reaches its bound of zero and $a_2^L=-0.297$. The numerator $1+2.241\beta^2-0.297\beta^4$ then changes sign near $\beta=2.8$, inside the range reached by Hg ($3.10$) and Rn ($3.68$). The radon errors grow to $0.407$ hartree for $L$ and $0.145$ hartree for $T$. The sign change itself accounts for little of the longitudinal growth of $0.29$ hartree. The region $\beta>2.8$ carries about $0.2\%$ of $\int e_xg\,d^3r$ and contributes about $0.04$ hartree. About $0.26$ hartree comes from $1<\beta<2.8$, where the refitted $\Phi_2^L$ is still positive but falls below the full fit ($0.81$ against $0.98$ at $\beta=2$). Even the full longitudinal fit has a numerator zero near $\beta=6.6$, so it should not be extrapolated to much denser systems.

The largest relative longitudinal residual among the fitted atoms is that of Zn: $-0.632$ against $-0.626$ hartree, or $1\%$. Zn and Yb deviate in one direction, the other heavier fitted atoms in the other. The cause of this pattern was not investigated.

### Dependence on the reference potential

For krypton, replacing the KLI potential by a local-density exchange potential raises the energy by $0.030$ hartree. The error of the fitted $\Delta_L$ changes from $0.0032$ to $0.0021$ hartree. This shift is about $0.1\%$ of $\Delta_L$, but more than a third of the error itself. With either potential the error stays below $0.3\%$ of $\Delta_L$; its exact size depends on the potential.

These results concern free closed-subshell atoms at the exchange level. All of these atoms are neutral. The results do not establish the same accuracy for highly charged ions, open shells, currents, exchange potentials or bonding energies. The complete numerical output follows.

## Calculated quantities

```
speed of light 137.035999 a.u.; nuclear radius 1.0e-04 bohr
gas beta=0.3: Phi0_L 0.990550  Phi0_T -0.047497
gas beta=1.0: Phi0_L 0.931478  Phi0_T -0.357356
gas beta=3.0: Phi0_L 0.837690  Phi0_T -0.926656
hydrogenic Z=54 levels: worst relative error 8.2e-07
hydrogenic 1s2, Z=2: E_T 1.06509e-04, limit 1.06503e-04 Ha
He nonrel: E_KLI-E_HF 0.00000, Ex KLI -1.02577, HF -1.02577 Ha
Ne nonrel: E_KLI-E_HF 0.00225, Ex KLI -12.09913, HF -12.10834 Ha
Xe 1s-2p1/2 current conservation: relative defect 2.5e-09
fit L: a1 2.3379 a2 -0.0549 b1 1.4610 b2 0.1757
fit T: a1 3.4886 a2 1.2979 b1 1.5399 b2 0.2861
fit L without Hg: a1 2.2414 a2 -0.2972 b1 1.3657 b2 0.0000
fit T without Hg: a1 3.4899 a2 2.8107 b1 1.9896 b2 0.7228
Phi2 at beta=0.5: L 1.1488 (no Hg 1.1494), T 0.6795 (no Hg 0.6795)
Phi2 at beta=1.0: L 1.2451 (no Hg 1.2446), T 1.6938 (no Hg 1.6972)
largest beta: Hg 3.097, Rn 3.683
fit Mg Ha: dL -0.02864 model -0.02865; T 0.03183 model 0.03183
fit Ca Ha: dL -0.17200 model -0.17116; T 0.19097 model 0.19098
fit Zn Ha: dL -0.62575 model -0.63225; T 0.75874 model 0.75832
fit Sr Ha: dL -1.47678 model -1.46945; T 1.70968 model 1.70993
fit Cd Ha: dL -3.26451 model -3.25528; T 3.80775 model 3.80920
fit Yb Ha: dL -12.03013 model -12.05771; T 13.90047 model 13.89685
fit Hg Ha: dL -19.97485 model -19.95681; T 22.17509 model 22.17737
He dL Ha: ref -0.00006 RGGA -0.00006 RLDA -0.00003 B88 -0.00007
Ne dL Ha: ref -0.01476 RGGA -0.01479 RLDA -0.00758 B88 -0.01718
Ar dL Ha: ref -0.11819 RGGA -0.11781 RLDA -0.07172 B88 -0.13869
Kr dL Ha: ref -1.21414 RGGA -1.21091 RLDA -0.82447 B88 -1.46139
Xe dL Ha: ref -5.02056 RGGA -4.97723 RLDA -3.68188 B88 -6.08176
Rn dL Ha: ref -26.65968 RGGA -26.54297 RLDA -21.39677 B88 -33.23876
He T Ha: ref 0.000064 RGGA 0.000061 RLDA 0.000159
Ne T Ha: ref 0.016638 RGGA 0.016653 RLDA 0.035420
Ar T Ha: ref 0.132317 RGGA 0.132238 RLDA 0.250758
Kr T Ha: ref 1.419240 RGGA 1.419055 RLDA 2.407450
Xe T Ha: ref 5.711148 RGGA 5.713456 RLDA 9.108348
Rn T Ha: ref 28.695494 RGGA 28.723134 RLDA 44.409058
He total E_L Ha: ref -1.0258 RGGA -1.0255
Ne total E_L Ha: ref -12.1139 RGGA -12.1491
Ar total E_L Ha: ref -30.2921 RGGA -30.2756
Kr total E_L Ha: ref -95.0248 RGGA -95.0718
Xe total E_L Ha: ref -184.0755 RGGA -184.0264
Rn total E_L Ha: ref -414.0497 RGGA -413.9879
noble gases, summed |error| L_RGGA: 0.16368 Ha
noble gases, summed |error| L_RLDA: 7.04495 Ha
noble gases, summed |error| L_B88: 7.91047 Ha
noble gases, summed |error| T_RGGA: 0.03023 Ha
noble gases, summed |error| T_RLDA: 20.23629 Ha
Rn error without Hg in fit: L 0.40736, T 0.14524 Ha
Kr, LDA potential: energy above KLI 0.02965 Ha
Kr dL error: KLI orbitals 0.00324, LDA orbitals 0.00206 Ha
```
